\section*{Dopant diffusion under interstitial supersaturation with a small interstitial fraction}

\section{The problem}

A substitutional dopant in a semiconductor diffuses by forming mobile pairs with self-interstitials $I$ and vacancies $V$. In point-defect equilibrium its diffusivity is $D^*$, and the part of $D^*$ carried by interstitial pairs is
\begin{equation}
 f_I=\frac{D_I^*}{D_I^*+D_V^*}=0.02 .
 \label{eq:fdef}
\end{equation}
Interstitials are then injected until their concentration is ten times its equilibrium value, and this level is maintained. Interstitials and vacancies are in mutual equilibrium through recombination and generation. What is the dopant diffusivity $D$ relative to $D^*$?

The star denotes equilibrium at the same temperature and the same Fermi level as in the injected crystal. The supersaturation ratios are
\begin{equation}
 s_I=\frac{C_I}{C_I^*},\qquad s_V=\frac{C_V}{C_V^*},
\end{equation}
where $C_I$ and $C_V$ are the total concentrations of free interstitials and vacancies, summed over their charge states. All these ratios are dimensionless, and $s_I=10$.

\section{A tempting solution}

Interstitial pairs contribute $0.02$ of the equilibrium diffusivity. Ten times as many interstitials make ten times as many such pairs, so this contribution rises to $0.2$. The remaining $0.98$ comes from vacancies, which were not injected, and is left as it was:
\begin{equation}
 \frac{D}{D^*}\stackrel{?}{=}0.02\times 10+0.98=1.18 .
 \label{eq:wrong}
\end{equation}
According to this argument the injection speeds up diffusion by 18\,\% relative to $D^*$.

The treatment of the interstitial term is sound. The fault lies in the second term. Leaving it at $0.98$ means setting $s_V=1$ while $s_I=10$. The product $C_IC_V$ would then be ten times its equilibrium value, and recombination would outrun generation. That contradicts the stated equilibrium between vacancies and interstitials. The vacancies were not injected, but they are consumed by the interstitials that were.

To repair the calculation we need two results: how $D$ depends on the two defect concentrations, and how the vacancy concentration responds to the interstitials. The charge states of the defects must be included, because they decide what has to be held fixed in the comparison.

\section{Diffusivity as a sum over pairs}

\subsection{How many pairs there are}

Take a donor $A^+$ for definiteness. Let $X$ stand for $I$ or $V$, and let $X_m$ be this defect with $m$ extra electrons. A pair forms and dissolves by
\begin{equation}
 A^+ + X_m \rightleftharpoons (AX)_m ,
\end{equation}
where the pair has charge $1-m$ in units of the elementary charge. If this reaction is in local equilibrium and the species are dilute, mass action gives the number of pairs per substitutional dopant,
\begin{equation}
 p_{Xm}=\frac{C_{(AX)_m}}{C_A}=K_{Xm}C_{Xm},
 \label{eq:pair}
\end{equation}
with a binding constant $K_{Xm}$ that depends on temperature.

The charge states of the free defect are connected by electron exchange, $X_0+m\,e^-\rightleftharpoons X_m$. For nondegenerate electrons of concentration $n$, mass action gives
\begin{equation}
 C_{Xm}=\kappa_{Xm}\,n^m C_{X0},\qquad
 C_X=C_{X0}\sum_m\kappa_{Xm}n^m ,
 \label{eq:charge}
\end{equation}
with $\kappa_{X0}=1$. The same relations hold in point-defect equilibrium, with stars on the concentrations. At equal $n$ the factors $\kappa_{Xm}n^m$ and their sum cancel in the ratios, so that
\begin{equation}
 \frac{C_{Xm}}{C_{Xm}^*}=\frac{C_{X0}}{C_{X0}^*}
 =\frac{C_X}{C_X^*}=s_X .
 \label{eq:common}
\end{equation}
Every charge state of a given defect is therefore multiplied by the same factor. This step uses fast electronic exchange and an unchanged Fermi level.

From \eqref{eq:pair} and \eqref{eq:common},
\begin{equation}
 p_{Xm}=s_X\,p_{Xm}^* .
 \label{eq:pscale}
\end{equation}

\subsection{How far the dopant moves}

Number the pair states by $j=(X,m)$ and let $j=0$ denote the immobile substitutional state. In state $j$ the dopant has diffusivity $d_j$, with $d_0=0$. Here $d_j$ is the effective diffusivity of the pair, including any correlation between its successive jumps. Let $\rho_j(x,t)$ be the probability density for finding a dopant at $x$ in state $j$, starting from $x=0$. In a uniform crystal,
\begin{equation}
 \frac{\partial\rho_j}{\partial t}
 =d_j\frac{\partial^2\rho_j}{\partial x^2}
 +\sum_{i\neq j}\left(w_{ji}\rho_i-w_{ij}\rho_j\right),
\end{equation}
where $w_{ji}$ is the rate of change from state $i$ to state $j$. A change of state is taken to leave the dopant where it is.

Multiply by $x^2$, integrate over $x$ and sum over $j$. Each transition removes from one state what it adds to another, so the transition terms cancel. Two integrations by parts, with densities that vanish at large distance, give
\begin{equation}
 \int x^2\frac{\partial^2\rho_j}{\partial x^2}\,dx
 =2\int\rho_j\,dx=2P_j(t),
\end{equation}
where $P_j$ is the probability of state $j$. Hence
\begin{equation}
 \frac{d\langle x^2\rangle}{dt}=2\sum_j d_jP_j(t).
\end{equation}
For dilute pairs $P_j$ reaches its stationary value after a few pair lifetimes, which can be long before a typical dopant has paired even once. From then on $\langle x^2\rangle$ grows linearly. The profile becomes Gaussian only after many pairing events per dopant; for a single pair state and a mean number $N$ of events its excess kurtosis is about $6/N$. There are $p_j$ dopants in pair state $j$ for each substitutional one, so normalization gives $P_j=p_j/(1+\sum_i p_i)$, with the sum over pair states. One-dimensional diffusion means $\langle x^2\rangle=2Dt$ at long times, and thus
\begin{equation}
 D=\frac{\sum_j p_jd_j}{1+\sum_j p_j}\simeq\sum_j p_jd_j .
 \label{eq:dsum}
\end{equation}
The last form requires $\sum_jp_j\ll1$, both before and during injection. If a large part of the dopant were already paired with interstitials, for example, tenfold more interstitials could not produce tenfold more of these pairs.

Insert \eqref{eq:pscale} and collect the terms belonging to each defect:
\begin{align}
 D&=s_I\sum_m p_{Im}^*d_{Im}+s_V\sum_m p_{Vm}^*d_{Vm}\nonumber\\
  &=s_ID_I^*+s_VD_V^* .
\end{align}
The pair diffusivities and binding constants have been kept unchanged by the injection. Dividing by $D^*=D_I^*+D_V^*$ and using \eqref{eq:fdef}, we obtain
\begin{equation}
 \frac{D}{D^*}=f_Is_I+(1-f_I)s_V .
 \label{eq:law}
\end{equation}
The weights are the equilibrium fractions. They are not the fractions of the transport that the two defects carry during injection.

\section{The response of the vacancies}

An interstitial and a vacancy can annihilate to leave perfect lattice, and the lattice can generate such a pair. For the neutral defects, equilibrium of this reaction fixes the product of concentrations at a value that depends on temperature:
\begin{equation}
 C_{I0}C_{V0}=C_{I0}^*C_{V0}^* .
\end{equation}
Multiply both sides by $\sum_m\kappa_{Im}n^m$ and by $\sum_m\kappa_{Vm}n^m$. By \eqref{eq:charge} this turns the neutral concentrations into total ones:
\begin{equation}
 C_IC_V=C_I^*C_V^*
 \quad\Longrightarrow\quad s_Is_V=1 .
 \label{eq:iv}
\end{equation}
The same two factors could be used on both sides because the Fermi level is the same in both situations.

\section{The answer}

With $s_I=10$, equation \eqref{eq:iv} gives $s_V=1/10=0.1$. Equation \eqref{eq:law} then gives
\begin{align}
 \frac{D}{D^*}&=0.02\times10+0.98\times0.1\nonumber\\
 &=0.200+0.098=0.298 .
 \label{eq:answer}
\end{align}
The dopant diffuses at about 30\,\% of its equilibrium rate, slower by a factor of $3.36$. The tempting solution had the wrong size and also the wrong direction of the change.

The loss and the gain can be read separately. The vacancy contribution falls from $0.980$ to $0.098$, a loss of $0.882$. The interstitial contribution rises from $0.020$ to $0.200$, a gain of $0.180$. The net change is $-0.702$ in units of $D^*$.

A second shortcut fails in the opposite sense. One might call the dopant a vacancy diffuser, drop the $2\,\%$ interstitial part, and write $D/D^*\approx s_V=0.1$. This gets the direction right but gives about one third of the correct value. The small fraction is multiplied by ten while the large one is divided by ten, so their ratio changes by a factor of $s_I^2=100$. During injection, interstitials carry the share
\begin{equation}
 \phi_I=\frac{f_Is_I}{f_Is_I+(1-f_I)/s_I}
 =\frac{0.200}{0.298}=0.671 .
\end{equation}
A dopant that moves almost entirely by vacancies in equilibrium thus moves mostly by interstitials here, although its diffusion is retarded. Retardation by injected interstitials does not show that vacancies dominate the transport during the injection.

\section{Other supersaturations}

With $s_V=1/s_I$ and $s=s_I$, the relative diffusivity is
\begin{equation}
 g(s)=f_Is+\frac{1-f_I}{s} .
\end{equation}
For $0<f_I<1$ its derivatives are
\begin{equation}
 g'(s)=f_I-\frac{1-f_I}{s^2},\qquad
 g''(s)=\frac{2(1-f_I)}{s^3}>0 .
\end{equation}
The zero of $g'$ is therefore the minimum. It lies at
\begin{equation}
 s_{\min}=\sqrt{\frac{1-f_I}{f_I}}=\sqrt{\frac{0.98}{0.02}}=7 .
\end{equation}
At this point $f_Is_{\min}=\sqrt{f_I(1-f_I)}$ and $(1-f_I)/s_{\min}$ has the same value. The two defects carry equal shares, and
\begin{equation}
 g_{\min}=2\sqrt{f_I(1-f_I)}=0.28 .
 \label{eq:min}
\end{equation}
Tenfold supersaturation is a little beyond the minimum. This is why interstitials already have the larger share, and why more injection would now raise $D$ again.

To find where the retardation ends, set $g(s)=1$ and multiply by $s$:
\begin{align}
 0&=f_Is^2-s+(1-f_I)\nonumber\\
  &=(s-1)\left[f_Is-(1-f_I)\right].
\end{align}
One root is equilibrium itself, $s=1$. The other is
\begin{equation}
 s_{\mathrm r}=\frac{1-f_I}{f_I}=\frac{0.98}{0.02}=49 .
\end{equation}
For $1<s<49$ the two factors have opposite signs and $D<D^*$. For $s>49$ both are positive, and injection enhances diffusion even for this dopant. For $s<1$ both are negative, so $D>D^*$ again; there the excess vacancies do the work.

The limits in $f_I$ are simple. If $f_I\to0$ at fixed $s$, then $g\to1/s$, the pure vacancy result. If $f_I\to1$, then $g\to s$. At $f_I=1/2$ equation \eqref{eq:min} gives $g_{\min}=1$ at $s=1$, so an interstitial supersaturation cannot retard a dopant that uses both defects equally.

Equation \eqref{eq:min} also helps when the supersaturation is unknown. Within this model a measured ratio $r=D/D^*<1$ must satisfy $r\ge2\sqrt{f_I(1-f_I)}$. If the defects in excess are known to be interstitials, retardation requires $s_{\mathrm r}>1$, hence $f_I<1/2$. Squaring the inequality and solving for $f_I$ on this side gives
\begin{equation}
 f_I\le\frac{1-\sqrt{1-r^2}}{2} .
\end{equation}
For $r=0.28$ the bound is $f_I\le0.02$. This is an upper bound; the value of $f_I$ itself requires $s$ as well.

\section{When the vacancies are not in equilibrium with the interstitials}

The number $1.18$ in \eqref{eq:wrong} answers a different question. Suppose that vacancies are lost by recombination with rate constant $k$, and that a source such as a nearby surface restores them towards $C_V^*$ at rate $g_V$. For a simple uniform model,
\begin{equation}
 \frac{dC_V}{dt}=-k\left(C_IC_V-C_I^*C_V^*\right)
 +g_V\left(C_V^*-C_V\right).
\end{equation}
Divide by $C_V^*$ and define $\gamma=g_V/(kC_I^*)$:
\begin{equation}
 \frac{1}{kC_I^*}\frac{ds_V}{dt}
 =1-s_Is_V+\gamma(1-s_V).
 \label{eq:rate}
\end{equation}
With $s_I$ held fixed, the steady state follows by setting the right side to zero and collecting $s_V$:
\begin{equation}
 s_V=\frac{1+\gamma}{s_I+\gamma}.
\end{equation}
Without the source, $\gamma=0$ and $s_V=1/s_I$, as before. For a very strong source, $\gamma=10^4$, tenfold interstitial supersaturation gives $s_V=10001/10010=0.9991$. The vacancies then hardly notice the interstitials, and \eqref{eq:law} gives $D/D^*\simeq1.18$. This use of \eqref{eq:law} assumes that pairs form and dissolve much faster than they are annihilated by the opposite defect, for example when an interstitial meets a vacancy pair. Otherwise the pairs are not in local equilibrium with the free defects when $s_Is_V\neq1$. Under this assumption, $D>D^*$ at $s_I=10$ requires $s_V>0.80/0.98=0.816$, and hence $\gamma>39$. A weaker vacancy supply leaves diffusion retarded.

Time matters as well. If the interstitial level is raised at $t=0$, when $s_V=1$, and there is no separate source, the solution of \eqref{eq:rate} is
\begin{equation}
 s_V(t)=\frac1{s_I}+\left(1-\frac1{s_I}\right)
 e^{-kC_I^*s_It}.
\end{equation}
If the pairs stay in local equilibrium with the free defects throughout, $D/D^*$ starts near $1.18$ and falls to $0.298$. A short anneal can therefore show enhancement where a long one shows retardation. The spread of a profile measures the time average of $D$. With $\tau=1/(kC_I^*s_I)$, integrating over an anneal of length $t$ gives $\overline D/D^*=0.298+0.882\,(\tau/t)\left(1-e^{-t/\tau}\right)$. This exceeds one only for $t<0.48\,\tau$, and it approaches \eqref{eq:answer} only as $1/t$: it is $0.386$ at $t=10\tau$ and $0.307$ at $t=100\tau$.

\section{What the Fermi level changes}

The ratio in \eqref{eq:answer} compares two crystals with the same Fermi level. A change of doping alters $D^*$ and, in general, $f_I$. Let $\nu=n/n_i$, where $n_i$ is the intrinsic electron concentration. Forming a neutral defect from the lattice exchanges no electrons, so $C_{X0}^*$ does not depend on $\nu$. Equation \eqref{eq:charge} then gives $C_{Xm}^*(\nu)=\nu^mC_{Xm}^*(1)$. The pair populations \eqref{eq:pair} scale in the same way, and
\begin{equation}
 D^*(\nu)=\sum_{X,m}D_{Xm}^*(1)\,\nu^m .
\end{equation}

As an example, take a donor with the following model contributions, all in units of $D^*(1)$. The values at $\nu=1$ are chosen to give $f_I=0.02$. Those at $\nu=5$ follow by multiplying the $m=1$ terms by five.
\begin{center}
\begin{tabular}{lcc}
Pair & $\nu=1$ & $\nu=5$\\ \hline
$I$, $m=0$ & 0.015 & 0.015\\
$I$, $m=1$ & 0.005 & 0.025\\
$V$, $m=0$ & 0.280 & 0.280\\
$V$, $m=1$ & 0.700 & 3.500
\end{tabular}
\end{center}
The sum at $\nu=5$ is $D^*(5)/D^*(1)=3.820$. The interstitial terms add up to $0.040$, so
\begin{equation}
 f_I(5)=\frac{0.040}{3.820}=0.0105 .
\end{equation}
The interstitial fraction has roughly halved, because in this model a larger part of the vacancy contribution comes from the charged defect. Other contributions could make $f_I$ rise with $\nu$.

Now apply $s_I=10$ and $s_V=0.1$, both defined relative to equilibrium at $\nu=5$. In units of $D^*(1)$,
\begin{equation}
 \frac{D(5)}{D^*(1)}=0.040\times10+3.780\times0.1=0.778 .
\end{equation}
Relative to equilibrium at the same Fermi level,
\begin{equation}
 \frac{D(5)}{D^*(5)}=\frac{0.778}{3.820}=0.204 .
\end{equation}
Both numbers describe the same diffusivity. The first mixes the enhancement by doping with the retardation by injection; the second isolates the injection. Using the intrinsic value $f_I=0.02$ at this doping would have given $0.298$ instead of $0.204$. The fraction supplied in a problem must belong to the actual Fermi level.

The supersaturation needs the same care. Since $C_I^*$ depends on $\nu$ when charged interstitials are present, a given absolute concentration $C_I$ corresponds to different values of $s_I$ at different doping.

\section{Nonuniform crystals}

The calculation assumed uniform defect concentrations and a uniform Fermi level across the dopant profile. A small amount of labelled dopant in a uniformly doped background meets the second condition. If the Fermi level is uniform but the defect concentrations vary little over the distance $\sqrt{d_j\tau_j}$ that a pair travels during its lifetime $\tau_j$, the pairs diffuse down their own concentration gradients. Their concentrations are $p_jC_A$, so with uniform $d_j$ the dopant flux is
\begin{align}
 J&=-\sum_jd_j\frac{\partial(p_jC_A)}{\partial x}
  =-\frac{\partial(DC_A)}{\partial x}\nonumber\\
  &=-D\frac{\partial C_A}{\partial x}-C_A\frac{\partial D}{\partial x}.
\end{align}
The second term moves dopant even where its own concentration is uniform. A single relative diffusivity then no longer describes the profile. If the Fermi level varies too, the electric field adds a drift of the charged pairs. The value $0.298$ applies where these gradients are negligible, pairs are dilute and in local equilibrium, and recombination has brought the vacancies to one tenth of their equilibrium concentration.
